# Which metal reduces which oxide: formation free energy per oxygen atom

## Question

I am comparing aluminium and magnesium as reducing agents. At room temperature I have these free energies of formation, per formula unit, from the metal and O₂ gas at 1 bar:

- Al₂O₃: $-16.43$ eV
- MgO: $-5.86$ eV

Alumina wins by more than 10 eV, so I concluded that aluminium binds oxygen more strongly and should pull it out of magnesia. A colleague who wants to put magnesium on a 1 nm alumina barrier warns me of the opposite reaction: magnesium attacking the alumina. Who is right? Does the answer survive at 1000 K, where both metals are molten? And if I computed the formation energies with density-functional theory, would the known error in the O₂ energy spoil the comparison?

## Answer

Your colleague is right about the direction. Your two numbers are consistent with that, but they belong to different amounts of oxygen: one formula unit of alumina holds three oxygen atoms and one of magnesia holds one.

"Reducing power" is a property of the metal. It says how strongly the metal can take oxygen from another oxide. I first take all solids as pure, separate bulk phases, and I ask about equilibrium, not speed.

### Why the formula unit cannot decide

Let $G$ be the free energy of forming one formula unit $\mathrm{M}_a\mathrm{O}_b$:

$$
a\,\mathrm{M}+\frac b2\,\mathrm{O_2}\rightarrow \mathrm{M}_a\mathrm{O}_b .
$$

If you write alumina as Al₄O₆, its $G$ becomes $-32.86$ eV. The material has not changed, so a criterion that changes with this choice cannot measure reducing power.

Dividing by the number of metal atoms removes that ambiguity but still fails. It gives $-8.22$ eV per Al and $-5.86$ eV per Mg, because an Al atom binds 1.5 oxygen atoms and a Mg atom binds one. When one metal takes oxygen from the other's oxide, it is oxygen that must be counted equally on both sides.

### The reaction that settles it

Write the formation reactions for the same three oxygen atoms:

$$
3\,\mathrm{Mg}+\tfrac32\mathrm{O_2}\rightarrow3\,\mathrm{MgO},
\qquad
2\,\mathrm{Al}+\tfrac32\mathrm{O_2}\rightarrow\mathrm{Al_2O_3}.
$$

Subtract the second from the first. The O₂ cancels, leaving

$$
3\,\mathrm{Mg}+\mathrm{Al_2O_3}\rightarrow3\,\mathrm{MgO}+2\,\mathrm{Al}.
$$

Free energies subtract in the same way. With $g=G/b$, the formation free energy per oxygen atom,

$$
\Delta G=3G_{\mathrm{MgO}}-G_{\mathrm{Al_2O_3}}
=3\left(g_{\mathrm{MgO}}-g_{\mathrm{Al_2O_3}}\right).
$$

Your numbers give

$$
g_{\mathrm{Al_2O_3}}=\frac{-16.43}{3}=-5.48\ \mathrm{eV},
\qquad g_{\mathrm{MgO}}=-5.86\ \mathrm{eV}.
$$

Define the gap $D=g_{\mathrm{Al_2O_3}}-g_{\mathrm{MgO}}$. Your rounded numbers give $0.383$ eV per oxygen atom; the unrounded free energies, reconstructed below, give $0.388$ eV, which I use from here on. So

$$
\Delta G=-3D=-1.16\ \mathrm{eV}
$$

per Al₂O₃ consumed. The negative sign means that magnesium reduces alumina. Per mole of O₂ the two values are $-1057$ kJ/mol for alumina and $-1132$ kJ/mol for magnesia: the order is the reverse of the order per mole of oxide.

The rule is general for two metals A and B with one oxide each. Let both metals be in excess and let $N$ oxygen atoms be shared, $n$ of them in the oxide of A. Relative to the pure metals and O₂,

$$
G_{\rm total}=n g_A+(N-n)g_B
=N g_B+n(g_A-g_B).
$$

This is a straight line in $n$. If $g_A<g_B$, its minimum is at $n=N$, and A takes all the oxygen. If the two formulas contain the same number of oxygen atoms, $G$ and $g$ give the same order; that is the case in which your original comparison is safe.

As a test, I minimized the total free energy numerically for 200 invented oxide pairs, with one or two metal atoms and one to three oxygen atoms per formula. The values of $G$ were drawn between $-18$ and $-2$ eV, and near ties were left out. The oxide with the more negative $g$ took the oxygen in all 200 cases. The order of $G$ per formula gave the wrong winner in 31 cases, and the order per metal atom in 46. Those counts depend on how the pairs were drawn.

### The same statement as an oxygen pressure

Suppose a metal and its oxide coexist with O₂ at pressure $p$. For an ideal gas, the chemical potential of O₂ differs from its 1 bar value by $kT\ln(p/1\,\mathrm{bar})$. The formation reaction uses $b/2$ molecules, so its free energy at pressure $p$ is

$$
G-\frac b2kT\ln\frac{p}{1\,\mathrm{bar}}.
$$

Setting this to zero for coexistence gives

$$
kT\ln\frac{p}{1\,\mathrm{bar}}=\frac{2G}{b}=2g.
$$

At 298.15 K, $kT=0.02569$ eV, and $\log_{10}(p/1\,\mathrm{bar})$ is $-185.2$ for Al with Al₂O₃ and $-198.3$ for Mg with MgO. Between these values magnesium oxidizes while alumina is unstable against aluminium. Such pressures are formal measures of the oxygen chemical potential; no gauge could record them. Rounding of the heats used below makes each logarithm uncertain by one to two units.

### Where the free energies come from

The solid data are rough measured values, rounded to at most two figures. The heats of oxidation are $-8.7$ eV per Al atom and $-6.2$ eV per Mg atom. The entropies are $3.4k$ for Al, $6.1k$ for Al₂O₃, $3.9k$ for Mg and $3.2k$ for MgO.

The O₂ entropy follows from $S=-(\partial\mu/\partial T)_p$, with

$$
\mu=-kT\ln\left(\frac{kT}{p\Lambda^3}\,q_{\rm rot}q_{\rm vib}\,3\right),
\qquad
\Lambda=\frac{h}{\sqrt{2\pi mkT}} .
$$

Here $m$ is the molecular mass and the factor 3 counts the spin states. For rotational levels $BN(N+1)$, $q_{\rm rot}=kT/(2B)$ when $kT\gg B$; the 2 accounts for the identical nuclei. For a vibrational quantum $\varepsilon$ and $x=\varepsilon/kT$, $q_{\rm vib}=1/(1-e^{-x})$. The constant zero-point energy does not affect the entropy.

In the logarithm, translation varies as $T^{5/2}$ and rotation as $T$, so differentiating adds $5/2$ and 1. Vibration adds $T\,d\ln q_{\rm vib}/dT=x/(e^x-1)$. Therefore

$$
\frac{S}{k}=\ln\frac{kT}{p\Lambda^3}+\frac52
+\ln\frac{kT}{2B}+1
+\frac{x}{e^x-1}-\ln(1-e^{-x})+\ln3 .
$$

With a PBE/def2-TZVP bond length of 1.219 Å and wavenumber of 1562 cm⁻¹, this gives $24.684k$ per molecule. The wavenumber comes from a coarse four-point fit; a finer fit lowers it by about 6 cm⁻¹ without changing the entropy. The tabulated entropy is $24.67k$, lower by about $0.01k$, which does not matter here. Explicit sums over the levels give the same value to the digits shown.

For one formula unit the entropies of formation are

$$
\frac{\Delta S_{\mathrm{Al_2O_3}}}{k}=6.1-2(3.4)-\tfrac32(24.684)=-37.73,
$$

$$
\frac{\Delta S_{\mathrm{MgO}}}{k}=3.2-3.9-\tfrac12(24.684)=-13.04 .
$$

Then $G=\Delta H-T\Delta S$ gives

$$
G_{\mathrm{Al_2O_3}}=2(-8.7)+0.02569(37.73)=-16.43\ \mathrm{eV},
$$

$$
G_{\mathrm{MgO}}=-6.2+0.02569(13.04)=-5.86\ \mathrm{eV}.
$$

Shifting each heat by half a unit in its last digit, in the least favourable directions, still leaves a gap of 0.305 eV per oxygen atom. Rounding of the heats therefore cannot reverse the room-temperature order. It does limit the precision: the opposite shift gives 0.47 eV, and unrounded tabulated data give about 0.43 eV per oxygen atom, or about $-1.3$ eV for the exchange.

### Does an O₂ error matter?

It matters for each formation energy, but not for the exchange reaction. If a calculation places O₂ too low by $\delta$ per molecule, the reactants of formation are too low by $b\delta/2$. Since $G$ is products minus reactants,

$$
G\rightarrow G+\frac{b\delta}{2},
\qquad
g\rightarrow g+\frac{\delta}{2}.
$$

Both values of $g$ move equally, so their difference is unchanged.

The PBE functional with the def2-TZVP basis gives an O₂ binding energy of 6.25 eV without zero-point energy, against a rough measured value of 5.2 eV. This difference, 1.05 eV, also contains the error of the free atoms, so it only illustrates the size of an O₂ error; take it as $\delta$. Then $G_{\mathrm{Al_2O_3}}-G_{\mathrm{MgO}}$ moves from $-10.57$ to $-9.52$ eV, while $\Delta G$ of the exchange stays at $-1.16$ eV. This cancellation covers the O₂ energy alone. Functional and basis-set errors in the metals and oxides need not cancel.

### At 1000 K and above

I keep $\Delta H$ and $\Delta S$ at their room-temperature values and add the phase changes of the metals. At a transition temperature $T_t$ the two phases have equal chemical potentials. With latent heat $L$, the transition entropy is $L/T_t$, so above $T_t$

$$
\mu_{\rm new}-\mu_{\rm old}=L-T\frac{L}{T_t}
=-L\left(\frac{T}{T_t}-1\right).
$$

A lower metal chemical potential makes oxide formation less favourable. Melting of aluminium therefore raises $g_{\mathrm{Al_2O_3}}$ and widens the gap; melting of magnesium narrows it. The O₂ entropy cancels in $D$, which leaves the solid entropies per oxygen atom: $(6.1-6.8)/3=-0.233$ for alumina and $3.2-3.9=-0.7$ for magnesia, in units of $k$. Their difference is $0.467k$.

With rough melting data of 930 K and 0.11 eV for Al, and 920 K and 0.088 eV for Mg,

$$
\begin{aligned}
D(1000\,\mathrm K)
&=\left(-\frac{17.4}{3}+6.2\right)-0.467\,k(1000\,\mathrm K)\\
&\quad+\frac23(0.11)\left(\frac{1000}{930}-1\right)
-0.088\left(\frac{1000}{920}-1\right)\\
&=0.400-0.040+0.006-0.008\\
&\approx0.358\ \mathrm{eV},
\end{aligned}
$$

where the last line uses unrounded terms. Molten magnesium still reduces alumina. This treats the two liquid metals as separate. In practice they mix, and the reaction stops if the magnesium activity falls too low, as described below for dissolved magnesium.

Boiling changes the picture. With a rough boiling point of 1400 K and latent heat of 1.3 eV, the gap loses a further $1.3(T/1400\,\mathrm K-1)$ eV above 1400 K. It reaches zero near 1740 K for Mg vapour at 1 bar. Above that temperature aluminium reduces magnesia to alumina and magnesium vapour. This reversal is for separate MgO and Al₂O₃. If the oxides can combine into spinel, discussed below, there is no single dividing temperature: aluminium can start to attack magnesia roughly 100 K lower, and magnesium can still turn excess alumina into spinel up to roughly 300 K above the reversal. With the rough spinel energy given below, these limits lie where $D=0.1$ eV and $D=-0.3$ eV. If boiling is left out of the model, the gap is still 0.284 eV at 2300 K, so vaporization causes the reversal here. Mg vapour below 1 bar has a still lower chemical potential, which moves the reversal to a lower temperature.

Rounding of the heats of oxidation alone spreads the reversal over 1655 to 1824 K. Rounding of the boiling data gives a spread of similar size, and heat capacities add to this. A mismatch $\Delta C$ changes $\Delta H$ by $\Delta C(T-T_0)$ and $\Delta S$ by $\Delta C\ln(T/T_0)$, where $T_0$ is room temperature. The free energy shifts by

$$
\Delta C\left(T-T_0-T\ln\frac{T}{T_0}\right).
$$

For an assumed $|\Delta C|=0.5k$ per oxygen atom, the size is 0.022 eV at 1000 K and 0.070 eV at the reversal. The first is small beside the gap; the second moves the reversal by roughly 70 K.

### If the magnesium is dissolved

Dissolved magnesium has activity $a<1$ relative to the pure metal, and its chemical potential is lower by $kT|\ln a|$. One Mg atom is used per oxygen atom transferred, so the free energy of transfer is $-D-kT\ln a$. It is negative when

$$
a>e^{-D/kT}.
$$

The threshold is $2.8\times10^{-7}$ at room temperature and 0.016 at 1000 K, for pure Al and MgO as products. Because $D$ sits in an exponent, rounding of the heats alone spreads these over $1\times10^{-8}$ to $7\times10^{-6}$ and over 0.006 to 0.04, so only the orders of magnitude should be used. If spinel forms instead, the threshold is lower, so an activity below these values does not by itself protect alumina. An activity is not in general a mole fraction, so 0.016 should not be read as a concentration limit for an alloy.

### What this says about your barrier

For magnesium on 1 nm of alumina, the bulk estimate gives a driving force toward reduction, but several assumptions need care.

**Spinel.** The oxides can combine into MgAl₂O₄. Taking a rough $-0.3$ eV for its formation from the two oxides, a small supply of magnesium gives

$$
3\,\mathrm{Mg}+4\,\mathrm{Al_2O_3}\rightarrow
3\,\mathrm{MgAl_2O_4}+2\,\mathrm{Al},
$$

$$
\frac{\Delta G}{3}=\frac{-1.16+3(-0.3)}{3}=-0.69\ \mathrm{eV\ per\ Mg}.
$$

Alumina is still reduced, but the product is spinel. With three Mg atoms per Al₂O₃, minimization including spinel again gives MgO and Al.

**Interfaces.** Alumina with a density of 4000 kg/m³ has about 71 oxygen atoms per nm² in a 1 nm film. If the reaction raised the interface energy by an assumed 1 J/m², or 6.24 eV/nm², the cost would be $6.24/71=0.088$ eV per oxygen atom. That is less than the gap, but it assumes the whole film converts, and it grows as the inverse of the reacted thickness. For a first layer about 0.2 nm thick the same cost is about 0.4 eV per oxygen atom, comparable to the gap, so this estimate does not decide how the reaction starts.

**Structure.** Your alumina film may be amorphous, whereas the data above are for the crystal. An amorphous film with a higher free energy than the crystal would be easier to reduce; I have not sized that shift.

**Speed.** The free energies do not give the rate, which also matters for a device. For an assumed atomic-jump barrier of 1.5 eV and $10^{13}$ attempts per second, the mean wait for one jump at room temperature is

$$
\frac{e^{1.5/0.02569}}{10^{13}\ \mathrm{s^{-1}}}
\approx7\times10^4\ \text{years}.
$$

A lower barrier or a higher temperature would shorten this exponentially: with the same assumed barrier the wait is about 0.4 s at 600 K, so an anneal can remove this protection. The free energy tells you that the magnesium–alumina contact is not at equilibrium; whether it reacts during the life of the device depends on barriers that formation energies do not contain. The numerical output below lists the inputs and results.

## Values computed for the example and the checks

```
Room temperature: 298.15 K; kT = 0.02569 eV
Heat input per Al, Mg atom: -8.7, -6.2 eV
Entropy input Al, Al2O3: 3.4, 6.1 k
Entropy input Mg, MgO: 3.9, 3.2 k
Al melting input: 930 K, 0.11 eV
Mg melting input: 920 K, 0.088 eV
Mg boiling input: 1400 K, 1.3 eV
PBE O2 bond length: 1.219 angstrom
PBE O2 harmonic wavenumber: 1562 1/cm
Residual force at that length: 5.2e-05 hartree/bohr
PBE O2 binding, no zero-point energy: 6.25 eV
Rough measured O2 binding: 5.2 eV
PBE O2 overbinding: 1.05 eV per O2
O2 entropy, closed form: 24.684 k per molecule
O2 entropy, level sums: 24.684 k per molecule
G per formula, Al2O3: -16.43 eV
G per formula, MgO: -5.86 eV
G per formula if written Al4O6: -32.86 eV
G per metal atom, Al2O3: -8.22 eV
G per metal atom, MgO: -5.86 eV
g per O atom, Al2O3: -5.48 eV
g per O atom, MgO: -5.86 eV
Per mole O2, Al2O3: -1057 kJ/mol
Per mole O2, MgO: -1132 kJ/mol
Gap g(Al2O3) - g(MgO): 0.388 eV per O
Smallest gap within rounding of heats: 0.305 eV per O
Exchange 3 Mg + Al2O3: -1.16 eV per Al2O3
Random oxide pairs tested: 200
Failures of per-formula rule: 31
Failures of per-metal-atom rule: 46
log10(pO2/bar), Al with Al2O3: -185.2
log10(pO2/bar), Mg with MgO: -198.3
G(Al2O3) - G(MgO): -10.57 eV
Same with overbound O2: -9.52 eV
Exchange with overbound O2: -1.16 eV
Gap at 1000 K: 0.358 eV per O
Order reverses near: 1740 K (Mg vapour at 1 bar)
Reversal range from rounding of heats: 1655 to 1824 K
Gap at 2300 K without boiling: 0.284 eV per O
Threshold Mg activity, room: 2.8e-07
Threshold Mg activity, 1000 K: 0.016
Spinel from oxides, rough input: -0.3 eV
Little Mg, spinel product: -0.69 eV per Mg
Interface input: 1.0 J/m2 on 1.0 nm alumina
Alumina density input: 4000 kg/m3
Interface shift: 0.088 eV per O
Heat-capacity mismatch input: 0.5 k per O
Its shift at 1000 K: 0.022 eV per O
Its shift at reversal: 0.070 eV per O
Jump barrier, attempt rate inputs: 1.5 eV, 1e+13 1/s
Mean wait per jump at room temperature: 7.2e+04 years
```
